Negative Amplitudes in the Thermal Transfer Response of Passive RC Networks

A lower silicon die is heated with a constant 40 W, and the temperature of a second die stacked on it is recorded. Two exponentials with free signs, fitted to a simulated record with 0.05 K of noise, give amplitudes of 22.46 K and −2.46 K. The standard error of the second is 0.03 K, so noise does not explain its sign. Yet the simulated object contains nothing but two positive heat capacities and two positive thermal resistances. It has no source of heat besides the heater, and the upper die never cools during the record.

It is tempting to reject the negative term as a violation of passivity, or to force the fit to positive amplitudes. Both would be wrong here. The network can be solved completely, and its solution requires the negative term.

**The two-stage ladder**

Let θ1 and θ2 be the temperature rises of the lower and upper die above a coolant of fixed temperature. Their heat capacities are C1 and C2. A resistance Ra joins the dies, and Rb joins the upper die to the coolant. Heat p(t) enters node 1 alone. Conservation of energy at each node gives

C1 dθ1/dt = p − (θ1 − θ2)/Ra

C2 dθ2/dt = (θ1 − θ2)/Ra − θ2/Rb.

Both rises start from zero. A Laplace transform therefore replaces d/dt by s. Multiplying the first equation by Ra and the second by RaRb gives

(1 + sRaC1) θ1 = Ra p + θ2

Rb θ1 = (Ra + Rb + sRaRbC2) θ2.

Multiply the second line by (1 + sRaC1) and insert the first:

(Ra + Rb + sRaRbC2)(1 + sRaC1) θ2 = RaRb p + Rb θ2.

When the last term is moved to the left, the constant Ra + Rb becomes Ra. Every remaining term on the left contains a factor Ra. Dividing by it leaves D θ2 = Rb p, with

D = 1 + s[(Ra + Rb)C1 + RbC2] + s²RaRbC1C2.

The transfer impedance, which is the far temperature per unit of heat at the near node, and the self impedance of the heated node are thus

Z21 = Rb/D

Z11 = (Ra + Rb + sRaRbC2)/D.

Write D = (1 + sτs)(1 + sτf), where s and f label the slow and fast time constants. Comparing coefficients,

τs + τf = (Ra + Rb)C1 + RbC2

τsτf = RaRbC1C2.

To see that the time constants are real and distinct, set a = RaC1, b = RbC1 and c = RbC2. Their sum is a + b + c and their product is ac, so

(τs − τf)² = (a + b + c)² − 4ac = (a − c)² + 2b(a + c) + b² > 0.

Sum and product are positive, hence so are both time constants.

**The sign of the fast term**

Partial fractions for the transfer impedance read

Rb/[(1 + sτs)(1 + sτf)] = As/(1 + sτs) + Af/(1 + sτf).

Multiplying by (1 + sτs) and setting s = −1/τs isolates As. The same operation with τf isolates Af:

As = Rb/(1 − τf/τs) = Rbτs/(τs − τf)

Af = Rb/(1 − τs/τf) = −Rbτf/(τs − τf).

For a step of power P, the transform of the heat is P/s, and each fraction A/(1 + sτ) produces PA[1 − exp(−t/τ)]. The far response is

θ2(t) = P As[1 − exp(−t/τs)] + P Af[1 − exp(−t/τf)].

The word amplitude will always mean the factor of [1 − exp(−t/τ)]. The coefficients of the bare exponentials have the opposite signs, so a statement about signs is meaningless until this convention is fixed.

The fast amplitude is negative for every choice of positive Ra, Rb, C1 and C2. The slow one exceeds Rb, and the two add up to Rb, as the steady state requires.

A negative term does not make the temperature fall. Differentiation gives

dθ2/dt = P Rb[exp(−t/τs) − exp(−t/τf)]/(τs − τf),

which is positive for all t > 0, because the slow exponential is the larger. At t = 0 the slope vanishes: no heat has yet crossed Ra. Expanding both exponentials to first order turns the bracket into t(1/τf − 1/τs) = t(τs − τf)/(τsτf). One integration then gives the early law

θ2 ≈ P Rb t²/(2τsτf) = P t²/(2RaC1C2).

The resistance Rb has dropped out, since the far die has not yet warmed enough to lose heat. The negative amplitude is what cancels the initial slope of the slow term.

The slope is greatest where its derivative vanishes, that is where exp(−t/τs)/τs = exp(−t/τf)/τf. Taking logarithms,

t* = τsτf ln(τs/τf)/(τs − τf).

Before t* the curve bends upwards, and after it downwards.

**The numbers**

Each die measures 10 mm by 10 mm by 300 µm. With 1.65 J/(cm³ K) for silicon, its volume of 0.030 cm³ gives C1 = C2 = 0.0495 J/K. The joining layer of solder bumps and underfill is 30 µm thick with an effective conductivity of 1.0 W/(m K), so Ra = 0.30 K/W. Water jets with a heat-transfer coefficient of 20 000 W/(m² K) cool the upper die, so Rb = 0.50 K/W. Then

τs + τf = 0.80 × 0.0495 + 0.50 × 0.0495 = 0.06435 s

τsτf = 0.30 × 0.50 × 0.0495² = 3.675 × 10⁻⁴ s².

The roots are τs = 58.015 ms and τf = 6.335 ms, and their difference is 51.680 ms. For P = 40 W,

P As = 40 × 0.50 × 58.015/51.680 = 22.45 K

P Af = −40 × 0.50 × 6.335/51.680 = −2.45 K.

The sum is the final rise of 20.0 K. The initial slopes of the two terms are 22.452 K/58.015 ms = 387 K/s and −2.452 K/6.335 ms = −387 K/s, which cancel. The far die warms fastest at t* = 15.7 ms, at 263 K/s.

The fit quoted at the start used 400 times, spaced logarithmically from 0.1 ms to 0.4 s. Its amplitudes, 22.46 ± 0.03 K and −2.46 ± 0.03 K, agree with these values. It has recovered a property of the network.

**What the heated node does**

The self response behaves differently. Partial fractions of Z11, found in the same way, give

A11,s = [(Ra + Rb)τs − RaRbC2]/(τs − τf)

A11,f = [RaRbC2 − (Ra + Rb)τf]/(τs − τf).

Both are positive if τz = RaRbC2/(Ra + Rb) lies between τf and τs. To decide this, consider

q(τ) = (τ − τs)(τ − τf) = τ² − (τs + τf)τ + τsτf,

which is negative exactly between the roots. Since τz(Ra + Rb)C1 = RaRbC1C2 = τsτf, two terms cancel at τ = τz and

q(τz) = τz² − τzRbC2 = τz(τz − RbC2).

This is negative because τz is RbC2 multiplied by Ra/(Ra + Rb) < 1. Both self amplitudes are therefore positive. In the example they are 0.754 and 0.046 K/W, or 30.2 K and 1.8 K at 40 W.

In the fast mode the near and far amplitudes have opposite signs, 1.8 K and −2.45 K. In the slow mode they have the same sign, 30.2 K and 22.45 K. The temperature difference between the dies contains both modes: of its final 12.0 K, 7.7 K settles with τs and 4.3 K with τf. When all the heat enters the lower die, neither mode alone is the history of either die, so the sign of one mode at one node is no flow of heat in the wrong direction.

**The general statement**

Consider any finite network of heat capacities C_j > 0 whose nodes are joined to one another by conductances g_ij ≥ 0 and to the coolant by conductances g_j0 ≥ 0. All nodes are connected, and at least one is joined to the coolant. Properties do not depend on temperature. Heat enters node 1 alone, as a step from rest. Then:

(i) the response of node 1 has no negative amplitude;

(ii) the response of every other node has at least one negative amplitude;

(iii) if there are just two nodes, the far response has one negative amplitude, and it belongs to the faster mode.

The network is passive in every case.

**Proof**

The heat balances are

C dθ/dt = −Gθ + p,

where C is diagonal and G is symmetric, with

θᵀGθ = Σ_{i<j} g_ij(θ_i − θ_j)² + Σ_j g_j0 θ_j².

This is zero only if all temperatures are equal and a node joined to the coolant has zero rise, hence only for θ = 0. So G is positive definite. The symmetric problem

G u_k = C u_k/τ_k, with u_kᵀC u_l = 1 for k = l and 0 otherwise,

has a complete set of real modes with positive τ_k. Write θ = Σ_k q_k u_k and multiply the heat balances from the left by u_kᵀ. The normalization gives

dq_k/dt = −q_k/τ_k + u_kᵀp.

For a step P at node 1 the last term is u_1k P, where u_jk is the entry of mode k at node j. Starting from zero, q_k = τ_k u_1k P[1 − exp(−t/τ_k)]. The amplitude at node j per unit of power is therefore

A_jk = τ_k u_jk u_1k.

At the heated node, A_1k = τ_k u_1k² ≥ 0. This proves (i). Elsewhere the product of two different entries may have either sign.

For (ii), collect the modes as columns of a matrix U. The normalization says UᵀCU = 1, so C = (Uᵀ)⁻¹U⁻¹ and C⁻¹ = UUᵀ. Hence

Σ_k A_jk/τ_k = Σ_k u_jk u_1k = (C⁻¹)_j1 = 0 for j ≠ 1,

because C is diagonal. This is the vanishing initial slope. The amplitudes cannot all be zero, because their sum is the steady rise per watt, and that is positive at every node. To see this, let m be the node with the smallest steady rise, and suppose θ_m ≤ 0. Its balance is

Σ_i g_mi(θ_m − θ_i) + g_m0 θ_m = p_m.

Every term on the left is zero or negative, while p_m is zero or positive. So all terms vanish, and each neighbour of m has the same smallest rise. The argument can be repeated from neighbour to neighbour until node 1 is reached. There the right side is P > 0, which is a contradiction. So each steady rise is positive and at least one amplitude is positive. Since the sum of A_jk/τ_k is zero, at least one other must be negative. If several modes share a time constant, their amplitudes are added first, and the argument is unchanged.

For (iii), two terms with A_s/τs = −A_f/τf have opposite signs, and the slow one is larger in magnitude. Their sum is positive, so the slow one is positive and the fast one negative. The time constants cannot coincide, since the combined amplitude would then have to be both zero and positive. This argument also covers a ladder whose heated node has its own path to the coolant.

The signs in (i) and (ii) were also tested numerically on 300 random connected networks of two to six nodes, and held in each.

**Why this is passive**

Multiply the heat balances by θᵀ and integrate from rest:

∫ pᵀθ dt = ½θᵀCθ + ∫ θᵀGθ dt ≥ 0.

This holds for any heat inputs at any nodes. Because the equations are linear, it also holds when p and θ denote deviations from a steady bias, which may change sign. It is the condition for passivity with heat flow and temperature rise as the paired variables.

The product pθ is not an energy flow, since p is already a power. Its meaning comes from the second law. Heat p delivered at temperature T0 + θ to a body surrounded by a coolant at T0 carries the available work pθ/(T0 + θ), which is pθ/T0 to leading order in θ/T0. The inequality then says that the network cannot return more available work than it received. For the near die at its final rise of 32 K above 300 K, the full expression for the stored available work is 0.934 of the quadratic form, so the leading order is about 7 % too high there.

Passivity pairs the heat at a node with the temperature of the same node. The product p1θ2 is no such pair, and its integral may be negative. With s = iω,

Re Z21 = Rb(1 − ω²τsτf)/|D|²,

which is negative above ω0 = 1/√(τsτf) = 52.2 rad/s, or 8.3 Hz. Take a heat input that varies with an amplitude of 1 W about a bias, at 3ω0, and let p1, θ1 and θ2 denote the deviations from their steady values. The cycle mean of p1θ2 is then −0.0121 W K, while that of p1θ1 is +0.0160 W K. Somebody who applied the passivity condition to the transfer response alone would condemn a sound network.

The proper condition concerns the whole impedance matrix Z = (G + iωC)⁻¹. For complex inputs p = (G + iωC)θ,

Re(θ†p) = θ†Gθ > 0,

so the real part of Z is positive definite, although an element off its diagonal may be negative. Mode by mode, the amplitude matrix τ_k u_k u_kᵀ has no negative eigenvalue. It is also the product of one column and one row, so its determinant vanishes when there are two nodes, which requires A21² = A11A22 in each mode. In the example A22,f = 0.0824 K/W. The fast mode has 0.0613² = 0.00376 and 0.0456 × 0.0824 = 0.00376, both in (K/W)². A fit to all responses can be checked by this relation, which a test of the sign of A21 cannot replace.

**What a negative self amplitude would show**

By (i), a real negative amplitude at the heated node itself excludes a network of the stated kind. Even this does not exclude passivity as such. Consider the self impedance, in arbitrary units,

Z = 1/(1 + sτs) − r/(1 + sτf), with r > 0.

Its poles are stable, and its real part at s = iω is not negative if

1 + ω²τf² ≥ r(1 + ω²τs²) for all ω.

At ω = 0 this demands r ≤ 1, and at large ω it demands r ≤ (τf/τs)². The second condition is the stricter, and together they suffice, because both sides are linear in ω². With the time constants of the example, a negative part of up to r = 0.0119 is compatible with passivity. Such a response needs something other than heat capacities and resistances alone.

The distinction requires that the thermometer really reads the heated node. A sensor beside the heater measures a transfer response. If it sits at a node with its own heat capacity, (ii) applies to it. A sensor point of negligible heat capacity reads a weighted mean of the temperatures around it, and its response may or may not contain a negative term.

**When the negative term disappears**

Statement (ii) needs the far node to receive no direct heat. Let a fraction φ of the power enter node 2. Solving the balances with heat at node 2 alone gives Z22 = Rb(1 + sRaC1)/D, whose fast amplitude is Rb(RaC1 − τf)/(τs − τf). By superposition the fast far amplitude becomes

(1 − φ)A21,f + φA22,f = Rb(φRaC1 − τf)/(τs − τf).

It vanishes at

φ* = τf/(RaC1) = 6.34 ms/14.85 ms = 0.427.

This is below one, because q(RaC1) = −RaRbC1² < 0 places RaC1 between the time constants. At φ* the far die follows a single exponential with τs. Above φ* both amplitudes are positive. Below it the fast one remains negative, even though the far die now starts with a finite slope. A vanishing initial slope is thus sufficient for a negative amplitude, but not necessary.

The term can also become too small to detect. Its size relative to the final rise is τf/(τs − τf), which tends to zero when the time constants are far apart. A fit without a negative term therefore does not prove direct heating.

**What forced positivity costs**

Each function 1 − exp(−t/τ) is concave, and so is any sum of them with positive weights. Such a sum f starts at zero, so for a < b it satisfies f(a) ≥ (a/b)f(b). If f stays within ε of the true rise θ2, then

θ2(a) + ε ≥ f(a) ≥ (a/b)f(b) ≥ (a/b)[θ2(b) − ε].

Solving for ε,

ε ≥ [(a/b)θ2(b) − θ2(a)]/(1 + a/b).

The largest right side, over times spaced by 1 ms up to 0.4 s, is 0.53 K. No number of positive terms can bring the largest error below this. A least-squares fit with 30 fixed time constants from 0.1 ms to 10 s, all weights held positive, has a largest error of 1.28 K at those times. That is 6 % of the final rise, and 26 times the noise in the earlier record. With 300 time constants the least-squares value falls to 1.22 K. Positive weights chosen to minimise the largest error itself still leave about 0.9 K. Deleting the negative term from the exact response is worse in the steady state: the predicted final rise becomes 22.45 K, which is 12 % too high.

**The model beside a real stack**

The dimensions and properties are rough values for stacked dies under direct water cooling, and 40 W/cm² is meant for a thermal test chip with regulated, uniform heating. A one-dimensional layered model adds the resistance of the silicon, taken with 120 W/(m K), and the storage in the joining layer and in a water film treated as stagnant. The heat enters at the outer face of the lower die. Its slowest time constants are 65.1 and 7.1 ms, with far amplitudes of 23.2 and −2.7 K; the far curve differs from the ladder by at most 0.8 K, or 4 % of the final rise. With the heat entering at the face next to the joining layer, the amplitudes are 23.0 and −2.45 K. A path of 20 K/W from the lower die to a board at coolant temperature lowers the far rise to 19.2 K. In working logic, leakage power would grow with temperature. A linear estimate with a 10 % leakage share growing by 2 % per kelvin raises the far rise to 21.4 K. In both linear cases the fast amplitude stays at −2.45 K. If the 2 % per kelvin compounds over the 35 K rise of the lower die, the far rise is about 22 K. The response is then no longer a sum of exponentials, and a two-exponential fit gives a fast term of about −2.3 K. Silicon near the heater loses about 12 % of its conductivity, but the drop across one die is only about 1 K; its heat capacity rises by a few per cent. The assumption most easily broken is uniform heating. In a die without cooling, an uneven temperature would need roughly 0.14 s to even out (0.11 s with the 148 W/(m K) of pure silicon), longer than either time constant. Under the jets, in the steady state, about half of the heat from a central source 1 mm wide leaves within 3 mm of it, through less than a third of the cooled face. A hot spot therefore needs more nodes, and its effect on these numbers has not been estimated. A lid or cold plate would likewise add storage that this ladder lacks. Statements (i) and (ii) continue to hold for the enlarged network under their stated conditions, which include a single heated node and a coolant of fixed temperature. A coolant that warms along its path, as in the channels of a cold plate, carries heat one way only and makes G asymmetric. The proof of (i) then fails: the heated node itself can show a negative amplitude, and the modes can be complex. The input values are listed in the numerical output.

Computed results

```
die side 10 mm, die thickness 300 um
bond thickness 30 um, conductivity 1.0 W/(m K)
silicon 120 W/(m K), 1.65 J/(cm3 K)
jet coefficient 20000 W/(m2 K), coolant 300 K
heater power P 40 W
C1 = C2 0.0495 J/K; Ra 0.300 K/W; Rb 0.500 K/W
slow, fast time constant 58.015, 6.335 ms
A11 slow, fast 0.7544, 0.0456 K/W
A21 slow, fast 0.5613, -0.0613 K/W
A22 slow, fast 0.4176, 0.0824 K/W
P*A21 slow, fast 22.452, -2.452 K
final rise near, far 32.00, 20.00 K
early rise / quadratic law at 6.34 us: 0.99963
steepest far rise at 15.750 ms (search 15.750 ms)
largest far slope 262.8 K/s
random larger networks tested 300
Re Z21 changes sign at 52.16 rad/s = 8.302 Hz
drive for cycle averages 156.48 rad/s, amplitude 1 W
cycle mean of p1*theta1 0.01602 W K
cycle mean of p1*theta2 -0.01209 W K
positive-real limit on negative self ratio r 0.01192
direct-heat fraction that removes fast term 0.4266
fit noise 0.05 K, points 400
fitted slow amplitude 22.457 +- 0.026 K
fitted fast amplitude -2.459 +- 0.029 K
fitted time constants 57.97, 6.39 ms
positive-only fit: largest error 1.280 K
lower bound for any positive-only fit 0.529 K
final-rise excess if fast term is deleted 2.452 K
layered model time constants 65.14, 7.10 ms
layered model far amplitudes 23.176, -2.681 K
largest layered-minus-ladder difference 0.776 K
same difference in the ladder limit 0.00081 K
one-die resistance 0.0250 K/W
bond storage 0.0060 J/K
water-film storage 0.0126 J/K
board path 20 K/W: far final 19.23 K
board path: fast far amplitude -2.451 K
leakage share 0.10, growth 0.02 per K
leakage feedback 0.080 W/K: far final 21.37 K
leakage feedback: fast far amplitude -2.452 K
silicon conductivity change at near node -12.3 %
silicon heat-capacity change, rough 3.2 %
lateral diffusion time across die 139 ms
wetted-face temperature 320.0 K
stored exergy / quadratic form at near node 0.9341
```
